# Becke's multicentre Poisson solver: radial equations and the monopole boundary value: verification in Python

```python
"""Becke's multicentre Poisson solver, tested on an off-centre Gaussian charge.

Result under test (Hartree atomic units): with rho_A = w_A rho expanded about
centre A as sum rho_lm(r) Y_lm, and V_A = sum U_lm(r) Y_lm / r,
    U_lm'' - l(l+1) U_lm / r^2 = -4 pi r rho_lm,   U_lm(0) = 0,
    U_lm(inf) = 0 for l > 0,   U_00(inf) = sqrt(4 pi) q_A,
where q_A is the charge in cell A. The sum of V_A over centres is the potential.
Symbols: w_A Becke weight, b radial map scale in r = b (1+x)/(1-x),
alpha Gaussian exponent, Y_lm real orthonormal spherical harmonics.
"""
import math
import numpy as np
import sympy as sp
from scipy.integrate import quad
from scipy.special import erf, lpmv

CENTRES = np.array([[0.0, 0.0, -1.0], [0.0, 0.0, 1.0]])
BOND = np.linalg.norm(CENTRES[1] - CENTRES[0])
GAUSS_CENTRE = np.array([0.4, 0.0, 0.3])
ALPHA, CHARGE, MAP_SCALE = 1.0, 1.0, 1.0
LMAX, N_RADIAL, N_THETA, N_PHI = 24, 80, 48, 56
CHANNELS = [(l, m) for l in range(LMAX + 1) for m in range(l + 1)]
Y00 = 1 / math.sqrt(4 * math.pi)


def density(points):
    d2 = np.sum((points - GAUSS_CENTRE) ** 2, axis=-1)
    return CHARGE * (ALPHA / math.pi) ** 1.5 * np.exp(-ALPHA * d2)


def exact_potential(points):
    d = np.maximum(np.linalg.norm(points - GAUSS_CENTRE, axis=-1), 1e-9)
    return CHARGE * erf(math.sqrt(ALPHA) * d) / d


def becke_weight(points, atom):
    r_a = np.linalg.norm(points - CENTRES[0], axis=-1)
    r_b = np.linalg.norm(points - CENTRES[1], axis=-1)
    f = (r_a - r_b) / BOND
    for _ in range(3):
        f = 1.5 * f - 0.5 * f ** 3
    return 0.5 * (1 - f) if atom == 0 else 0.5 * (1 + f)


def harmonics(cos_theta, phi):
    """cos(m phi) harmonics only: the charge is even under y -> -y."""
    rows = []
    for l, m in CHANNELS:
        norm = (2 * l + 1) / (4 * math.pi)
        norm *= math.factorial(l - m) / math.factorial(l + m)
        norm *= 2 if m > 0 else 1
        rows.append(math.sqrt(norm) * lpmv(m, l, cos_theta) * np.cos(m * phi))
    return np.array(rows)


gl_nodes, gl_weights = np.polynomial.legendre.leggauss(N_THETA)
phi_nodes = 2 * math.pi * np.arange(N_PHI) / N_PHI
ct = np.repeat(gl_nodes, N_PHI)
ph = np.tile(phi_nodes, N_THETA)
ang_weights = np.repeat(gl_weights, N_PHI) * 2 * math.pi / N_PHI
st = np.sqrt(1 - ct ** 2)
DIRECTIONS = np.stack([st * np.cos(ph), st * np.sin(ph), ct], axis=1)
PROJECTOR = (harmonics(ct, ph) * ang_weights).T


def project(atom, radii):
    """Radial coefficients rho_lm(r) of the cell density, shape (r, channel)."""
    pts = CENTRES[atom] + np.asarray(radii)[:, None, None] * DIRECTIONS
    return (becke_weight(pts, atom) * density(pts)) @ PROJECTOR


def chebyshev(n):
    """Nodes cos(pi j/n) and differentiation matrix."""
    x = np.cos(math.pi * np.arange(n + 1) / n)
    c = np.ones(n + 1)
    c[0] = c[-1] = 2
    c *= (-1.0) ** np.arange(n + 1)
    dx = x[:, None] - x[None, :] + np.eye(n + 1)
    d = np.outer(c, 1 / c) / dx
    np.fill_diagonal(d, 0)
    d -= np.diag(d.sum(axis=1))
    return x, d


class RadialSolver:
    def __init__(self, n):
        self.n = n
        self.x, self.d = chebyshev(n)
        self.d2 = self.d @ self.d
        self.xi = self.x[1:-1]
        self.r = MAP_SCALE * (1 + self.xi) / (1 - self.xi)
        drdx = 2 * MAP_SCALE / (1 - self.xi) ** 2
        self.w = math.pi / n * np.sqrt(1 - self.xi ** 2) * drdx

    def monopole_value(self, rho00):
        """sqrt(4 pi) times the charge carried by the l = 0 coefficient."""
        return 4 * math.pi * np.sum(self.w * self.r ** 2 * rho00)

    def solve(self, l, rho, far):
        """rho: (interior nodes, k); far: k values of U at infinity."""
        xi, inner = self.xi, slice(1, -1)
        first = -2 / (1 - xi)
        full = self.d2[inner] + first[:, None] * self.d[inner]
        op = full[:, inner] - np.diag(4 * l * (l + 1) / (1 - xi ** 2) ** 2)
        source = -16 * math.pi * MAP_SCALE ** 2 * self.r / (1 - xi) ** 4
        rhs = source[:, None] * rho - np.outer(full[:, 0], far)
        u = np.zeros((self.n + 1, rho.shape[1]))
        u[0] = far
        u[inner] = np.linalg.solve(op, rhs)
        return u

    def interpolation(self, radii):
        """Barycentric matrix from the nodes to the given radii."""
        radii = np.asarray(radii, dtype=float)
        x_new = (radii - MAP_SCALE) / (radii + MAP_SCALE)
        w = (-1.0) ** np.arange(self.n + 1)
        w[0] *= 0.5
        w[-1] *= 0.5
        diff = x_new[:, None] - self.x[None, :]
        diff[diff == 0] = 1e-200
        p = w / diff
        return p / p.sum(axis=1, keepdims=True)


def solve_atom(solver, atom, zero_monopole=False):
    rho = project(atom, solver.r)
    u = np.zeros((solver.n + 1, len(CHANNELS)))
    for l in range(LMAX + 1):
        start = l * (l + 1) // 2
        cols = slice(start, start + l + 1)
        far = np.zeros(l + 1)
        if l == 0 and not zero_monopole:
            far[0] = solver.monopole_value(rho[:, 0])
        u[:, cols] = solver.solve(l, rho[:, cols], far)
    return u


def geometry(points):
    out = []
    for centre in CENTRES:
        d = points - centre
        r = np.linalg.norm(d, axis=1)
        cos_theta = np.clip(d[:, 2] / r, -1, 1)
        out.append((r, harmonics(cos_theta, np.arctan2(d[:, 1], d[:, 0]))))
    return out


def potential_by_l(solver, u, geom):
    """Contribution of each l to V_A, shape (l, point)."""
    r, y = geom
    terms = (solver.interpolation(r) @ u).T * y / r
    starts = [l * (l + 1) // 2 for l in range(LMAX + 1)]
    return np.add.reduceat(terms, starts, axis=0)


# Laplacian of U(r) Y / r, differentiated in Cartesian coordinates
X, Y, Z, S = sp.symbols("X Y Z S", positive=True)
RAD = sp.sqrt(X ** 2 + Y ** 2 + Z ** 2)
u_trial = S ** 4 * sp.exp(-S)
spot = {X: 0.7, Y: 0.4, Z: 1.1}
for l, solid in [(2, X * Z), (3, X * (4 * Z ** 2 - X ** 2 - Y ** 2))]:
    angular = solid / RAD ** l
    field = u_trial.subs(S, RAD) / RAD * angular
    lap = sum(sp.diff(field, v, 2) for v in (X, Y, Z))
    radial = (sp.diff(u_trial, S, 2) - l * (l + 1) * u_trial / S ** 2) / S
    claim = radial.subs(S, RAD) * angular
    assert abs(float(lap.subs(spot)) - float(claim.subs(spot))) < 1e-10

# Mapped differential solver against Green's function integrals
solver = RadialSolver(N_RADIAL)
green_error = 0.0
test_radii = np.array([0.5, 1.3, 3.0, 20.0])
for l in (0, 1, 4):
    rho_test = (solver.r ** l * np.exp(-solver.r ** 2))[:, None]
    far = solver.monopole_value(rho_test[:, 0]) if l == 0 else 0.0
    u = solver.interpolation(test_radii) @ solver.solve(l, rho_test, [far])
    for r, value in zip(test_radii, u[:, 0]):
        cut = min(r, 9.0)
        inside = quad(lambda s: s ** (2 * l + 2) * math.exp(-s * s), 0, cut,
                      epsabs=1e-13)[0]
        outside = quad(lambda s: s * math.exp(-s * s), cut, 9.0,
                       epsabs=1e-13)[0]
        green = 4 * math.pi / (2 * l + 1) * (inside / r ** l
                                             + r ** (l + 1) * outside)
        green_error = max(green_error, abs(value - green))
assert green_error < 1e-6

# Cell charges: radial-angular quadrature against a Cartesian sum
u_atoms = [solve_atom(solver, a) for a in (0, 1)]
q_cells = np.array([u[0, 0] * Y00 for u in u_atoms])
step = 0.1
line = step * np.arange(-60, 61)
cube = np.stack(np.meshgrid(line, line, line, indexing="ij"), axis=-1)
cube = cube.reshape(-1, 3) + GAUSS_CENTRE
rho_cube = density(cube)
q_cart = np.array([np.sum(becke_weight(cube, a) * rho_cube) * step ** 3
                   for a in (0, 1)])
del cube, rho_cube
assert np.max(np.abs(q_cells - q_cart)) < 1e-6

# Finite sphere: zero slope recovers the monopole value, zero value grounds it
SPHERE, n_fin = 12.0, 120
x_fin, d_fin = chebyshev(n_fin)
r_fin = SPHERE * (1 + x_fin) / 2
d_fin = d_fin * 2 / SPHERE
d2_fin = d_fin @ d_fin
source_fin = -4 * math.pi * r_fin * project(0, r_fin)[:, 0]
matrix = d2_fin[:-1, :-1].copy()
matrix[0] = d_fin[0, :-1]
rhs = source_fin[:-1].copy()
rhs[0] = 0.0
u_edge = np.linalg.solve(matrix, rhs)[0]
assert abs(u_edge - q_cart[0] / Y00) < 1e-5
u_ground = np.linalg.solve(d2_fin[1:-1, 1:-1], source_fin[1:-1])
r_in = r_fin[1:-1]
u_open = solver.interpolation(r_in) @ u_atoms[0][:, 0]
shifts = ((u_ground - u_open) / r_in * Y00)[r_in > 0.5]
assert np.max(np.abs(shifts + q_cart[0] / SPHERE)) < 1e-5

# Whole potential on a grid round the charge, against the closed form
h = 0.5
axis = h * np.arange(-9, 10)
grid = np.stack(np.meshgrid(axis, axis, axis, indexing="ij"), axis=-1)
grid = grid.reshape(-1, 3) + GAUSS_CENTRE
geom_grid = geometry(grid)
v_exact = exact_potential(grid)


def grid_potential(slv, u_pair):
    return sum(potential_by_l(slv, u_pair[a], geom_grid[a]) for a in (0, 1))


cumulative = np.cumsum(grid_potential(solver, u_atoms), axis=0)
errors_l = np.max(np.abs(cumulative - v_exact), axis=1)
assert errors_l[4] > errors_l[8] > errors_l[16]
assert errors_l[LMAX] < 1e-5
energy = 0.5 * h ** 3 * np.sum(density(grid) * cumulative[-1])
energy_exact = CHARGE ** 2 * math.sqrt(ALPHA / (2 * math.pi))
assert abs(energy - energy_exact) < 1e-5

mesh_errors = {}
for n in (20, 40):
    coarse = RadialSolver(n)
    v = grid_potential(coarse, [solve_atom(coarse, a) for a in (0, 1)]).sum(axis=0)
    mesh_errors[n] = np.max(np.abs(v - v_exact))
mesh_errors[N_RADIAL] = errors_l[LMAX]
assert mesh_errors[20] > mesh_errors[N_RADIAL]

u_wrong = [solve_atom(solver, a, zero_monopole=True) for a in (0, 1)]
v_wrong = grid_potential(solver, u_wrong).sum(axis=0)
wrong_error = np.max(np.abs(v_wrong - v_exact))
assert wrong_error > 1e-3 and wrong_error > 100 * errors_l[LMAX]

# Named field points
points = np.array([GAUSS_CENTRE, [0, 0, 0], [3.0, 0, 0], [0, 0, 20.0]])
geom_points = geometry(points)
v_parts = [potential_by_l(solver, u_atoms[a], geom_points[a]).sum(axis=0)
           for a in (0, 1)]
v_points = exact_potential(points)
assert np.max(np.abs(v_parts[0] + v_parts[1] - v_points)) < 1e-5

print("INPUTS")
print(f"centres A, B on z axis: {CENTRES[0, 2]:.1f}, {CENTRES[1, 2]:.1f} bohr")
print("Gaussian centre (x,y,z):", GAUSS_CENTRE, "bohr")
print(f"Gaussian exponent {ALPHA:.1f} bohr^-2, charge {CHARGE:.1f} e")
print(f"map scale b {MAP_SCALE:.1f} bohr, radial intervals {N_RADIAL}")
print(f"lmax {LMAX}, angular grid {N_THETA} x {N_PHI} points")
print("CELL CHARGES AND BOUNDARY VALUES")
for a, name in enumerate("AB"):
    print(f"q_{name}: {q_cells[a]:.7f} e; Cartesian sum {q_cart[a]:.7f} e;"
          f" U_00(inf) = {u_atoms[a][0, 0]:.6f} e")
print(f"q_A + q_B: {q_cells.sum():.8f} e")
print(f"zero-slope sphere, L = {SPHERE:.0f} bohr: U_00(L) for A = {u_edge:.6f} e")
print(f"grounded sphere: mean shift of V_A {shifts.mean():.7f} hartree/e")
print(f"   predicted -q_A/L = {-q_cart[0] / SPHERE:.7f} hartree/e")
print("RADIAL FUNCTIONS OF CENTRE A (r in bohr, rho_00 in e/bohr^3, U in e)")
r_show = np.array([0.5, 1.0, 2.0, 4.0, 10.0])
u_show = solver.interpolation(r_show) @ u_atoms[0]
rho_show = project(0, r_show)[:, 0]
i10 = CHANNELS.index((1, 0))
for r, d0, row in zip(r_show, rho_show, u_show):
    print(f"r {r:5.1f}  rho_00 {d0:.3e}  U_00 {row[0]:.6f}  U_10 {row[i10]:.6f}")
print("POTENTIAL (hartree/e): V_A, V_B, sum, closed form, error")
for p, va, vb, ve in zip(points, v_parts[0], v_parts[1], v_points):
    print(f"({p[0]:.1f},{p[1]:.1f},{p[2]:.1f}) bohr: {va:.7f} {vb:.7f}"
          f" {va + vb:.7f} {ve:.7f} {va + vb - ve:.1e}")
print("ERRORS: largest over", len(grid), "grid points, hartree/e")
for l in (0, 2, 4, 8, 12, 16, 20, 24):
    print(f"lmax {l:2d}: {errors_l[l]:.2e}")
for n, err in mesh_errors.items():
    print(f"radial intervals {n:2d} (lmax {LMAX}): {err:.2e}")
print(f"U_00(inf) wrongly set to zero, {N_RADIAL} intervals: {wrong_error:.2e}")
print(f"solver against Green's function, largest error in U: {green_error:.1e} e")
print(f"self-energy: {energy:.8f} hartree; closed form {energy_exact:.8f} hartree")
print("no test failed")
```

Printed output:

```
INPUTS
centres A, B on z axis: -1.0, 1.0 bohr
Gaussian centre (x,y,z): [0.4 0.  0.3] bohr
Gaussian exponent 1.0 bohr^-2, charge 1.0 e
map scale b 1.0 bohr, radial intervals 80
lmax 24, angular grid 48 x 56 points
CELL CHARGES AND BOUNDARY VALUES
q_A: 0.3513661 e; Cartesian sum 0.3513661 e; U_00(inf) = 1.245561 e
q_B: 0.6486339 e; Cartesian sum 0.6486339 e; U_00(inf) = 2.299347 e
q_A + q_B: 1.00000000 e
zero-slope sphere, L = 12 bohr: U_00(L) for A = 1.245561 e
grounded sphere: mean shift of V_A -0.0292805 hartree/e
   predicted -q_A/L = -0.0292805 hartree/e
RADIAL FUNCTIONS OF CENTRE A (r in bohr, rho_00 in e/bohr^3, U in e)
r   0.5  rho_00 1.040e-01  U_00 0.580497  U_10 0.085167
r   1.0  rho_00 8.271e-02  U_00 1.001038  U_10 0.222550
r   2.0  rho_00 5.557e-03  U_00 1.235014  U_10 0.217869
r   4.0  rho_00 2.179e-07  U_00 1.245560  U_10 0.113049
r  10.0  rho_00 2.775e-39  U_00 1.245561  U_10 0.045220
POTENTIAL (hartree/e): V_A, V_B, sum, closed form, error
(0.4,0.0,0.3) bohr: 0.3503084 0.7780708 1.1283792 1.1283792 -1.1e-10
(0.0,0.0,0.0) bohr: 0.3987715 0.6422283 1.0409998 1.0409998 -1.6e-11
(3.0,0.0,0.0) bohr: 0.1371706 0.2448278 0.3819984 0.3819984 3.3e-11
(0.0,0.0,20.0) bohr: 0.0172323 0.0335187 0.0507510 0.0507510 2.9e-13
ERRORS: largest over 6859 grid points, hartree/e
lmax  0: 3.20e-01
lmax  2: 3.09e-02
lmax  4: 5.38e-03
lmax  8: 2.29e-04
lmax 12: 1.18e-05
lmax 16: 6.41e-07
lmax 20: 1.53e-08
lmax 24: 2.09e-09
radial intervals 20 (lmax 24): 4.88e-04
radial intervals 40 (lmax 24): 4.00e-06
radial intervals 80 (lmax 24): 2.09e-09
U_00(inf) wrongly set to zero, 80 intervals: 1.39e-02
solver against Green's function, largest error in U: 5.4e-10 e
self-energy: 0.39894228 hartree; closed form 0.39894228 hartree
no test failed
```
